# Landau-Teller vibrational relaxation by steepest descent, with a chlorine plasma example: a numerical check

```python
"""Landau-Teller law for vibrational relaxation, tested from its definitions.

Result under test: if P(v) = P0 exp(-vstar/v), the Maxwellian average is
  <P> = P0 sqrt(2 pi chi/3) exp(-3 chi/2) [1 + 5/(18 chi) + ...],
  chi = (mu vstar^2 / kT)^(1/3),  3 chi/2 = (Theta/T)^(1/3).
Symbols: mu reduced mass of the collision, m oscillator mass, omega its
angular frequency, alpha steepness of the wall exp(-alpha r), lam the
displacement of the struck atom per unit bond stretch, v normal speed,
vstar = 2 pi omega/alpha, P0 = 8 pi^2 mu^2 omega lam^2/(m hbar alpha^2).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

pi = np.pi


def gauss(low, high, count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    half = 0.5 * (high - low)
    return low + half * (nodes + 1), half * weights


def kick_shape(omega, alpha, speed, energy, depth):
    """Mean quanta given to the oscillator, divided by P0 (Morse or bare wall)."""
    x = 2 * omega / (alpha * speed)
    beta = np.arctan2(np.sqrt(energy), np.sqrt(depth))
    top = np.exp(-x * beta) + np.exp(-x * (2 * pi - beta))
    return (top / -np.expm1(-2 * pi * x)) ** 2


# --- Classical energy transfer on a path undisturbed by the oscillator:
# Newton's equations without its back-reaction against the closed form.
# Units here: mu = m = alpha = omega = 1.
def oscillator_gain(speed, depth, lam):
    def motion(t, state):
        r, v, y, w = state
        slope = -np.exp(-r) + np.sqrt(depth) * np.exp(-r / 2)
        return [v, -slope, w, -y + lam * slope]
    start = 46.0
    path = solve_ivp(motion, (0, 2 * start / speed), [start, -speed, 0, 0],
                     method="DOP853", rtol=1e-10, atol=1e-13)
    return 0.5 * (path.y[2, -1] ** 2 + path.y[3, -1] ** 2)


for speed, depth in [(1.0, 0.0), (0.7, 0.0), (1.0, 0.2), (0.8, 0.05)]:
    gain = oscillator_gain(speed, depth, 0.5)
    formula = 8 * pi**2 * 0.25 * kick_shape(1, 1, speed, speed**2 / 2, depth)
    assert abs(gain / formula - 1) < 1e-5
# The bare wall must reduce to the inverse square of a hyperbolic sine,
# and to a pure exponential for slow collisions.
assert abs(oscillator_gain(1.0, 0.0, 0.5)
           / (2 * pi**2 * 0.25 / np.sinh(pi) ** 2) - 1) < 1e-5
assert abs(oscillator_gain(0.7, 0.0, 0.5)
           / (8 * pi**2 * 0.25 * np.exp(-2 * pi / 0.7)) - 1) < 1e-3

# --- Quantum forced oscillator, started in v = 1 (hbar = 1, same units).
levels, lam_test = 18, 1.5
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)


def schroedinger(t, amp):
    force = lam_test * 0.5 / np.cosh(t / 2) ** 2 / np.sqrt(2)
    phase = np.exp(-1j * t)
    return -1j * force * (phase * (lower @ amp)
                          + np.conj(phase) * (lower.T @ amp))


first = np.zeros(levels, complex)
first[1] = 1
final = solve_ivp(schroedinger, (-36, 36), first, method="DOP853",
                  rtol=1e-9, atol=1e-11, max_step=1.0).y[:, -1]
quanta = 2 * pi**2 * lam_test**2 / np.sinh(pi) ** 2
assert abs(abs(final[0]) ** 2 - quanta * np.exp(-quanta)) < 1e-6

# --- Normal speed in hard-sphere encounters: average over total speed and
# impact parameter against the one-dimensional flux average (kT/mu = 1).
v, wv = gauss(0, 12, 240)
b, wb = gauss(0, 1, 240)
normal = v[:, None] * np.sqrt(1 - b[None, :] ** 2)
full = np.sum((wv * v**3 / 2 * np.exp(-v**2 / 2))[:, None]
              * (wb * 2 * b)[None, :] * np.exp(-5 / normal))
flux = np.sum(wv * v * np.exp(-v**2 / 2 - 5 / v))
assert abs(full / flux - 1) < 1e-6


# --- Steepest descent: scaled integrals with exp(-3 chi/2) taken out.
def moment(power, chi):
    def integrand(s):
        return s**power * np.exp(-chi * (s * s / 2 + 1 / s - 1.5))
    low, high = 0.01, 1 + 14 / np.sqrt(chi)
    return (quad(integrand, low, 1, epsabs=1e-13, epsrel=1e-11, limit=200)[0]
            + quad(integrand, 1, high, epsabs=1e-13, epsrel=1e-11,
                   limit=200)[0])


ratios = {}
for chi_test in (5, 10, 20, 160):
    ratios[chi_test] = (chi_test * moment(1, chi_test)
                        / np.sqrt(2 * pi * chi_test / 3))
assert abs((ratios[160] - 1) * 160 - 5 / 18) < 5e-3
big = 400
centre = moment(2, big) / moment(1, big)
spread = np.sqrt(moment(3, big) / moment(1, big) - centre**2)
assert abs(centre - 1) < 0.01
assert abs(spread * np.sqrt(3 * big) - 1) < 0.01
total_speed_ratio = (big**2 * moment(3, big) / 2) / (big * moment(1, big))
assert abs(total_speed_ratio / (big / 2) - 1) < 0.01

# --- Quantum distorted waves on the wall: Bessel functions K_iq(z) built by
# quadrature and normalized by their measured far amplitude.
t = np.arange(0, 18.001, 0.02)
wt = np.full(t.size, 0.02)
wt[0] = 0.01
logz = np.arange(-12, 4.001, 0.02)
z = np.exp(logz)
decay = np.exp(-z[:, None] * np.cosh(t)[None, :])


def unit_wave(q):
    wave = decay @ (wt * np.cos(q * t))
    slope = -z[0] * np.sum(decay[0] * wt * np.cosh(t) * np.cos(q * t))
    return wave / np.hypot(wave[0], slope / q)


def quantum_shape(q_slow, q_fast):
    a, c = pi * q_slow, pi * q_fast
    bottom = 1 + np.exp(-2 * c) - np.exp(a - c) * (1 + np.exp(-2 * a))
    return np.exp(a - c) * np.expm1(-2 * a) * np.expm1(-2 * c) / bottom**2


for q1, q2 in [(2.0, 3.0), (1.2, 2.5)]:
    overlap = 0.02 * np.sum(z**2 * unit_wave(q1) * unit_wave(q2))
    direct = 16 * overlap**2 / (pi**2 * q1 * q2 * (q2**2 - q1**2) ** 2)
    assert abs(direct / quantum_shape(q1, q2) - 1) < 1e-5


# --- Contact mass of two rigid homonuclear molecules (atom mass 1).
def struck_acceleration(c):
    n = np.array([c, np.sqrt(1 - c * c)])
    system = np.zeros((5, 5))
    system[:4, :4] = np.eye(4)
    system[:2, 4], system[2:4, 4] = n, -n
    system[4, :2], system[4, 2:4] = n, -n
    return np.linalg.solve(system, [1, 0, 0, 0, 0])[0]


def contact_mass_ratio(c1, c2):
    return 1 / (1 + (1 - c1**2) / 2 + (1 - c2**2) / 2)


for c1, c2 in [(1, 1), (0.3, 0.8), (0.6, 0.1)]:
    inverse = struck_acceleration(c1) + struck_acceleration(c2)
    assert abs(inverse * contact_mass_ratio(c1, c2) - 1) < 1e-12

# --- Worked example: Cl2(v=1) + Cl2, rough typical inputs.
hbar, kB, eV = const.hbar, const.k, const.e
atom_mass = 35.45 * const.atomic_mass
mu, m = atom_mass, atom_mass / 2
quantum = 0.069 * eV
omega = quantum / hbar
alpha0 = 40e9
well = 0.026 * eV
T0 = 500.0
pressure = 0.010 * const.torr
diameter = 0.5e-9
diffusion_length = 0.03
x_nodes, x_weights = gauss(0, 80, 400)
boltz = x_weights * np.exp(-x_nodes)
cosines, cos_weights = gauss(0, 1, 12)


def prefactor(mass, alpha, coupling=1.0):
    return (8 * pi**2 * mass**2 * omega * (coupling / 2) ** 2
            / (m * hbar * alpha**2))


def chi_of(T, alpha=alpha0):
    return (mu * (2 * pi * omega / alpha) ** 2 / (kB * T)) ** (1 / 3)


def exponential_average(T, alpha=alpha0):
    speed = np.sqrt(2 * x_nodes * kB * T / mu)
    return prefactor(mu, alpha) * np.sum(
        boltz * np.exp(-2 * pi * omega / (alpha * speed)))


def leading_average(T):
    chi = chi_of(T)
    return (prefactor(mu, alpha0) * np.sqrt(2 * pi * chi / 3)
            * np.exp(-1.5 * chi))


def extended_average(T, depth=0.0, recoil=False, saturate=False, rotate=False):
    energy = x_nodes * kB * T + (quantum / 2 if recoil else 0)
    if rotate:
        cases = [(c1, c2, w1 * w2) for c1, w1 in zip(cosines, cos_weights)
                 for c2, w2 in zip(cosines, cos_weights)]
    else:
        cases = [(1.0, 1.0, 1.0)]
    total = 0.0
    for c1, c2, weight in cases:
        ratio = contact_mass_ratio(c1, c2)
        speed = np.sqrt(2 * energy / (mu * ratio))
        eps = (prefactor(mu * ratio, alpha0, c1)
               * kick_shape(omega, alpha0, speed, energy, depth))
        prob = eps * np.exp(-eps) if saturate else eps
        total += weight / np.sqrt(ratio) * np.sum(boltz * prob)
    return total


vstar = 2 * pi * omega / alpha0
chi0 = chi_of(T0)
v0 = (vstar * kB * T0 / mu) ** (1 / 3)
theta = 27 * pi**2 * mu * omega**2 / (2 * alpha0**2 * kB)
P0 = prefactor(mu, alpha0)
bare = exponential_average(T0)
lead = leading_average(T0)
assert abs((theta / T0) ** (1 / 3) / (1.5 * chi0) - 1) < 1e-12
assert abs(bare / (lead * (1 + 5 / (18 * chi0))) - 1) < 5e-3

# Temperature slope by finite difference of the numerical average.
Ta, Tb = 0.99 * T0, 1.01 * T0
slope = (np.log(exponential_average(Ta) / exponential_average(Tb))
         / (Ta ** (-1 / 3) - Tb ** (-1 / 3)))
slope_formula = -theta ** (1 / 3) + T0 ** (1 / 3) / 2
assert abs(slope / slope_formula - 1) < 3e-3

# Recoil: average the quantum result over the initial speed.
v_in = np.sqrt(2 * x_nodes * kB * T0 / mu)
v_out = np.sqrt(v_in**2 + 2 * quantum / mu)
to_q = 2 * mu / (hbar * alpha0)
wall = extended_average(T0)
recoil_exact = P0 * np.sum(boltz * quantum_shape(to_q * v_in, to_q * v_out)) / wall
recoil_rule = np.exp(quantum / (2 * kB * T0))
recoil_shift = extended_average(T0, recoil=True) / wall
assert abs(recoil_exact / recoil_rule - 1) < 0.06
assert abs(recoil_exact / recoil_shift - 1) < 0.06


def combined(T):
    return extended_average(T, well, True, True, True)


best = combined(T0)
density = pressure / (kB * T0)
section = pi * diameter**2
rate = density * section * np.sqrt(8 * kB * T0 / (pi * mu))
free_path = 1 / (np.sqrt(2) * density * section)
thermal = np.sqrt(8 * kB * T0 / (pi * 2 * atom_mass))
wall_time = diffusion_length**2 / (free_path * thermal / 3)

print("INPUTS (rough typical values for a chlorine etching plasma)")
print(f"gas temperature {T0:.0f} K, pressure {pressure/const.torr*1e3:.0f} mTorr")
print(f"vibrational quantum {quantum/eV:.3f} eV, omega {omega:.4e} rad/s")
print(f"wall steepness alpha {alpha0*1e-9:.0f} 1/nm, well {well/eV:.3f} eV")
print(f"reduced mass mu {mu/const.atomic_mass:.2f} u, m {m/const.atomic_mass:.3f} u")
print(f"collision diameter {diameter*1e9:.1f} nm, "
      f"diffusion length {diffusion_length*100:.0f} cm")
print("LANDAU-TELLER AVERAGE")
print(f"vstar {vstar:.0f} m/s, thermal sqrt(kT/mu) {np.sqrt(kB*T0/mu):.1f} m/s")
print(f"dominant speed v0 {v0:.0f} m/s, width {np.sqrt(kB*T0/(3*mu)):.0f} m/s")
print(f"energy at v0 {mu*v0**2/2/eV:.3f} eV, kT {kB*T0/eV:.4f} eV")
print(f"chi {chi0:.3f}, exponent 3chi/2 {1.5*chi0:.3f}, Theta {theta:.4e} K")
print(f"P0 {P0:.1f}, P(v0) {P0*np.exp(-vstar/v0):.3e}")
print(f"<P> leading {lead:.4e}, with 5/(18chi) {lead*(1+5/(18*chi0)):.4e}")
print(f"<P> by quadrature {bare:.4e}")
print(f"slope d ln<P>/d(T^-1/3): numerical {slope:.2f}, "
      f"formula {slope_formula:.2f} K^(1/3)")
print(f"  of which -Theta^(1/3) {-theta**(1/3):.2f} K^(1/3)")
print("ACCURACY: quadrature / leading term, and 1+5/(18chi)")
for chi_test, ratio in ratios.items():
    print(f"chi {chi_test:4d}: {ratio:.6f}  {1+5/(18*chi_test):.6f}")
print("NEGLECTED EFFECTS at the gas temperature, factor on <P>")
print(f"full sinh form instead of exponential {wall/bare:.4f}")
print(f"saturation eps*exp(-eps) {extended_average(T0, saturate=True)/wall:.4f}")
print(f"recoil: quantum {recoil_exact:.3f}, exp(hbar omega/2kT) {recoil_rule:.3f}")
print(f"attraction (Morse well) {extended_average(T0, well)/wall:.2f}")
print(f"orientation and rotation, frozen angles {extended_average(T0, rotate=True)/wall:.3f}")
print(f"alpha raised by 10 percent {exponential_average(T0, 1.1*alpha0)/bare:.2f}")
print(f"all but the alpha change together {best/bare:.1f}, <P> {best:.3e}")
print("TEMPERATURE TABLE: T/K, chi, <P> quadrature, <P> leading, <P> combined")
for T in (300, 500, 800, 1200):
    print(f"{T:5d} {chi_of(T):7.3f} {exponential_average(T):.3e} "
          f"{leading_average(T):.3e} {combined(T):.3e}")
print("PLASMA TIMES")
print(f"gas density {density:.3e} 1/m3, collision rate {rate:.3e} 1/s")
print(f"mean free path {free_path*1e3:.2f} mm")
print(f"v=1 lifetime, bare Landau-Teller {1e3/(rate*bare):.1f} ms")
print(f"v=1 lifetime, combined estimate {1e3/(rate*best):.2f} ms")
print(f"diffusion time to the wall {wall_time*1e3:.2f} ms")
print(f"Cl-atom quenching probability that matches Cl2 (10% atoms, equal "
      f"rate constants) {9*best:.2e}")
print("all assertions hold")
```

Printed output:

```
INPUTS (rough typical values for a chlorine etching plasma)
gas temperature 500 K, pressure 10 mTorr
vibrational quantum 0.069 eV, omega 1.0483e+14 rad/s
wall steepness alpha 40 1/nm, well 0.026 eV
reduced mass mu 35.45 u, m 17.725 u
collision diameter 0.5 nm, diffusion length 3 cm
LANDAU-TELLER AVERAGE
vstar 16467 m/s, thermal sqrt(kT/mu) 342.4 m/s
dominant speed v0 1245 m/s, width 198 m/s
energy at v0 0.285 eV, kT 0.0431 eV
chi 13.223, exponent 3chi/2 19.835, Theta 3.9018e+06 K
P0 1443.8, P(v0) 2.610e-03
<P> leading 1.8472e-05, with 5/(18chi) 1.8860e-05
<P> by quadrature 1.8854e-05
slope d ln<P>/d(T^-1/3): numerical -153.62, formula -153.46 K^(1/3)
  of which -Theta^(1/3) -157.43 K^(1/3)
ACCURACY: quadrature / leading term, and 1+5/(18chi)
chi    5: 1.053545  1.055556
chi   10: 1.027257  1.027778
chi   20: 1.013756  1.013889
chi  160: 1.001734  1.001736
NEGLECTED EFFECTS at the gas temperature, factor on <P>
full sinh form instead of exponential 1.0000
saturation eps*exp(-eps) 0.9850
recoil: quantum 2.167, exp(hbar omega/2kT) 2.227
attraction (Morse well) 16.84
orientation and rotation, frozen angles 2.485
alpha raised by 10 percent 2.72
all but the alpha change together 74.0, <P> 1.395e-03
TEMPERATURE TABLE: T/K, chi, <P> quadrature, <P> leading, <P> combined
  300  15.678 5.152e-07 5.063e-07 3.645e-04
  500  13.223 1.885e-05 1.847e-05 1.395e-03
  800  11.306 3.105e-04 3.031e-04 4.936e-03
 1200   9.876 2.484e-03 2.418e-03 1.340e-02
PLASMA TIMES
gas density 1.931e+20 1/m3, collision rate 8.289e+04 1/s
mean free path 4.66 mm
v=1 lifetime, bare Landau-Teller 639.9 ms
v=1 lifetime, combined estimate 8.65 ms
diffusion time to the wall 1.50 ms
Cl-atom quenching probability that matches Cl2 (10% atoms, equal rate constants) 1.26e-02
all assertions hold
```
